Ion flux to the wall of a hydrogen multidipole plasma (Tonks-Langmuir free fall, Harrison-Thompson solution)

PROBLEM

A filament-driven multidipole chamber holds hydrogen at p = 0.05 Pa and T = 300 K. Model the plasma as a slab between two plane walls at x = ±L, with L = 10 cm. At the midplane the electron density is n₀ = 10¹⁶ m⁻³, and the electron temperature is given by kTₑ = 2 eV. Find

(a) the ion mean free path λ and the Debye length λ_D, for comparison with L;
(b) the potential and density at the plasma edge;
(c) the ion flux and current density to each wall;
(d) the mean ionisation rate, per volume and per molecule.

Premises of the model:
- All ions are H₂⁺, with mass M = 2.016 amu. They are born at rest and fall to the wall without collisions.
- For (a), the ion-molecule cross section is assumed to be σ = 3 × 10⁻¹⁹ m², with the molecules at rest.
- Plasma electrons follow the Boltzmann relation. Primary electrons from the filament ionise the gas but are left out of the charge balance.
- The magnetic field is left out.
- The ionisation rate per volume S(x) is symmetric about x = 0, continuous, and positive up to the edge.
- The sheath is thin: the plasma edge, where the quasi-neutral field diverges, is placed at x = L.

Conventions: V(0) = 0, η = −eV/kTₑ (so η ≥ 0), u_B = √(kTₑ/M). Γ is the ion flux towards the wall at +L, and e is the elementary charge.

SOLUTION

(a) Length scales

Gas density: n_g = p/(kT) = 1.21 × 10¹⁹ m⁻³.
Mean free path: λ = 1/(n_g σ) = 27.6 cm.
This exceeds L, the longest path of an ion to its wall.

Debye length: λ_D = √(ε₀kTₑ/(n₀e²)) = 0.105 mm, so λ_D/L = 0.00105.

Step 1: plasma equation

An ion born at x′ passes x > x′ with speed √2 u_B √(η − η′), where η′ = η(x′). Each layer dx′ adds S(x′)dx′ to the flux, so its density at x is S(x′)dx′ divided by that speed. Setting the ion density equal to the electron density gives

n₀ e^(−η) = ∫₀ˣ S(x′) dx′ / [√2 u_B √(η − η′)].

By continuity S dx′ = dΓ. With η rising steadily from the midplane, use η′ as the variable:

√2 n₀ u_B e^(−η) = ∫₀^η (dΓ/dη′) dη′ / √(η − η′).

The source profile has dropped out.

Step 2: Abel inversion

Multiply by 1/√(ζ − η) and integrate over η from 0 to ζ. On the right, exchange the order of integration. The inner integral is

∫ dη / √[(ζ − η)(η − η′)] = π, taken from η′ to ζ.

Since Γ = 0 at the midplane, the right side becomes πΓ(ζ). On the left, put η = ζ − t²:

∫₀^ζ e^(−η) dη / √(ζ − η) = 2 e^(−ζ) ∫₀^√ζ e^(t²) dt = 2 D(√ζ),

where D(s) = e^(−s²) ∫₀ˢ e^(t²) dt is the Dawson function. Therefore

Γ(η) = (2√2/π) n₀ u_B D(√η).

Step 3: plasma edge

Continuity also gives dη/dx = S/(dΓ/dη). With S positive, the field diverges where dΓ/dη = 0, that is, where D′(s) = 1 − 2sD(s) = 0 with s = √η. At such a point D″ = −2D < 0, so each stationary point is a maximum and there can be just one for s > 0. Numerically:

s = 0.9241, D = 0.5410, η_s = s² = 0.854.

Beyond η_s the formula would make Γ fall, while a positive source makes it rise. The quasi-neutral solution therefore ends there. The values of η, density and flux at the edge do not depend on the shape of S(x), which sets where each η lies.

(b) Edge potential and density

V_s = −η_s kTₑ/e = −1.71 V
n_s = n₀ e^(−η_s) = 0.426 n₀ = 4.26 × 10¹⁵ m⁻³

(c) Flux and current density

u_B = √(3.20 × 10⁻¹⁹ J / 3.35 × 10⁻²⁷ kg) = 9780 m/s
Γ_s = (2√2/π) D n₀ u_B = 0.487 n₀ u_B = 4.77 × 10¹⁹ m⁻² s⁻¹
J = eΓ_s = 7.64 A/m²

The mean ion speed at the edge is Γ_s/n_s = 1.12 × 10⁴ m/s, or 1.14 u_B.

(d) Ionisation rate

Ions created between the midplane and one wall leave through that wall, so the mean of S is

S_mean = Γ_s/L = 4.77 × 10²⁰ m⁻³ s⁻¹.

Per molecule: S_mean/n_g = 39.5 s⁻¹.

CHECK

Put Γ(η) back into the ion density and substitute η′ = η sin²θ:

n_i = (2n₀/π) ∫₀^(π/2) D′(√η sin θ) dθ.

At η = η_s this integral gives n_i = 0.426 n₀, which agrees with n_s from the Boltzmann relation.